# Layer-by-layer charge decay in a thick gated film

A ten-layer film of MoS2, modelled with rough K-valley parameters and no hopping between layers and charged by a gate with $10^{14}$ electrons per cm², holds 89.6 % of that charge in the layer next to the gate. The second layer holds 9.3 %, the third 0.96 %, the fourth 0.10 %. Each further layer except the last has 0.104 times the charge of the one before it. Continuum Thomas-Fermi screening, with the same material constants, predicts a factor of 0.062. What sets the factor 0.104, and why does the continuum miss it?

## Two layers

The algebra is in atomic units: the electron charge magnitude, $\hbar$, the electron mass and $4\pi\varepsilon_0$ equal one. The layers are thin, laterally uniform sheets a distance $d$ apart, numbered from the gate. Layer $j$ holds $n_j$ gated electrons per area. The space between sheets has the out-of-plane dielectric constant $\varepsilon$. Electrons do not hop between layers in the model, but the layers share one electrochemical potential $\mu$.

The gate carries the positive charge $\sigma$ per area, and $n_1+n_2=\sigma$. The whole system is neutral and there is no second gate, so the field behind layer 2 vanishes. Let $E$ be the field between the layers, positive when it points away from the gate. Gauss's law across layer 2, whose charge is $-n_2$, reads

$$\varepsilon(0-E)=4\pi(-n_2),\qquad E=\frac{4\pi n_2}{\varepsilon}.$$

The force on an electron points towards the gate, so its potential energy $v$ rises on the way into the film:

$$v_2-v_1=Ed=w\,n_2,\qquad w=\frac{4\pi d}{\varepsilon}.$$

Filling a layer also costs kinetic energy. For a parabolic two-dimensional band with mass $m$ (in electron masses) and $g$ spin and valley flavours, the states inside a circle of radius $k$ number $g\,\pi k^2/(2\pi)^2$ per area. With $k^2=2mu$, where $u$ is the Fermi energy above the band edge,

$$n=\frac{gk^2}{4\pi}=\frac{gm}{2\pi}\,u=\chi u,\qquad \chi=\frac{\partial n}{\partial\mu}=\frac{gm}{2\pi}.$$

I call $\chi$ the compressibility; the quantity $K=n^{-2}\,\partial n/\partial\mu$ is $\chi/n^2$. Equilibrium requires $n_1/\chi+v_1=n_2/\chi+v_2$, hence

$$n_1-n_2=\chi(v_2-v_1)=s\,n_2,\qquad s=w\chi=\frac{4\pi\chi d}{\varepsilon}.$$

Combined with $n_1+n_2=\sigma$ this gives

$$n_2=\frac{\sigma}{2+s},\qquad n_1=\frac{(1+s)\,\sigma}{2+s}.$$

The number $s$ compares the electrostatic cost $w$ of moving charge one layer deeper with the kinetic cost $1/\chi$ of crowding it into one layer. For $s\to0$ the layers share equally; for $s\to\infty$ layer 1 takes everything. Spacing and compressibility alone do not fix the answer: $\varepsilon$ enters as well.

## N layers

The field between layers $j$ and $j+1$ must cancel at the back of the film, so it is set by all the charge behind it:

$$v_{j+1}-v_j=w\sum_{i>j}n_i .$$

The distance to the gate does not appear. With $n_j=\chi(\mu-v_j)$, energies being measured from the band edge,

$$n_j-n_{j+1}=s\sum_{i>j}n_i,\qquad 1\le j\le N-1. \tag{1}$$

The same equation for the pair $(j-1,j)$ has one more term, $n_j$, in its sum. Subtracting (1) from it leaves

$$n_{j-1}-2n_j+n_{j+1}=s\,n_j,\qquad 2\le j\le N-1. \tag{2}$$

At the back, (1) with $j=N-1$ is $n_{N-1}-n_N=s\,n_N$. This has the form (2) if an imaginary layer $N+1$ is added with $n_{N+1}=n_N$. The vanishing back field thus acts as a mirror halfway between layers $N$ and $N+1$.

Insert $n_j=e^{\pm qj}$ into (2) and divide by $n_j$:

$$e^{q}+e^{-q}-2=s\quad\Longrightarrow\quad 4\sinh^2\frac q2=s\quad\Longrightarrow\quad q=2\,\mathrm{arsinh}\frac{\sqrt s}{2}. \tag{3}$$

The general solution, centred on the mirror, is

$$n_j=a\cosh\!\big[q(N+\tfrac12-j)\big]+b\sinh\!\big[q(N+\tfrac12-j)\big].$$

At $j=N$ and $j=N+1$ the arguments are $q/2$ and $-q/2$. The cosine terms agree there; the sine terms differ by $2b\sinh(q/2)$, so $b=0$. The amplitude follows from the total charge. With $m=N-j$ and the identity

$$2\sinh\tfrac q2\,\cosh\!\big[q(m+\tfrac12)\big]=\sinh[q(m+1)]-\sinh[qm],$$

the sum over $m=0,\dots,N-1$ telescopes to $\sinh(qN)$. Therefore

$$n_j=\frac{2\sigma\sinh(q/2)\,\cosh[q(N+\frac12-j)]}{\sinh(qN)}. \tag{4}$$

For $N=2$, $j=2$ the numerator is $\sigma\sinh q$ and the denominator $2\sinh q\cosh q$, so $n_2=\sigma/(2\cosh q)=\sigma/(2+s)$, as found above. For $qN\to0$ the prefactor tends to $\sigma/N$ and the cosine to one: a film much thinner than its screening length charges uniformly.

Formula (4) was tested against a calculation that does not use the recurrence. There, each sheet contributes its own potential, proportional to the distance from it; the gate is an explicit sheet; and the equilibrium conditions are solved as one linear system. For 2, 3, 10 and 25 layers, with $\chi$ at 0.05, 1 and 4 times the example's value, the densities agree to better than $10^{-9}$ of the total charge.

## The thick film

Let $qN\gg1$. Away from the back, the growing exponential dominates both hyperbolic functions of $N$ in (4), and

$$n_j\to2\sigma\sinh\tfrac q2\;e^{q/2}e^{-qj}=\sigma(e^q-1)e^{-qj}=\sigma(1-e^{-q})\,e^{-q(j-1)}. \tag{5}$$

The decay constant per unit length is

$$\boxed{\;\kappa=\frac qd=\frac2d\,\mathrm{arsinh}\sqrt{\frac{\pi\chi d}{\varepsilon}}\;}$$

The relative correction to (5) from the mirror is $e^{-2q(N+1/2-j)}$. It is negligible near the gate, but in the last layer it equals $e^{-q}$, about 10 % in the example.

Now the numbers. The inputs are $d=0.615$ nm, $m=0.5$, $g=4$ and $\varepsilon=6$, which give $\chi=4.177\times10^{14}$ cm⁻² eV⁻¹, or 4.177 nm⁻² eV⁻¹, and $w=1.8548$ eV nm². Then

$$s=1.8548\times4.177=7.75,\qquad q=2\,\mathrm{arsinh}(1.392)=2.266,$$

$$\kappa=\frac{2.2664}{0.615\ \mathrm{nm}}=3.685\ \mathrm{nm^{-1}},\qquad \frac1\kappa=0.271\ \mathrm{nm}=2.71\ \text{Å}.$$

The ratio between layers is $e^{-2.266}=0.104$, and the top layer takes $1-0.104=0.896$ of the charge. These are the figures of the opening paragraph.

The decay length is less than half the layer spacing. It therefore says nothing about how charge is spread inside a layer; it is a way to state the ratio between layers. A more direct measure is the mean depth of the charge below layer 1. With $r=e^{-q}$ and $\sum_k k r^k=r/(1-r)^2$,

$$\bar z=d\,(1-r)\sum_{k\ge0}k\,r^k=\frac{d\,r}{1-r}=0.615\times\frac{0.104}{0.896}\approx0.07\ \mathrm{nm}.$$

## Weak and strong screening

For small $s$, use $\mathrm{arsinh}\,x=x-x^3/6+\dots$ with $x=\sqrt s/2$:

$$q=\sqrt s\left(1-\frac{s}{24}+\dots\right),\qquad \kappa\to\frac{\sqrt s}{d}=\sqrt{\frac{4\pi\,(\chi/d)}{\varepsilon}} .$$

Here $\chi/d$ is the density of states per volume, so the leading term is ordinary Thomas-Fermi screening. It also follows from (2) when the second difference is replaced by $d^2n''$. For $s=0.05$ and 120 layers, the decay rate from the sheet calculation agrees with the two-term formula to within $5\times10^{-5}$ of its value, while it differs from $\sqrt s$ alone by more than $10^{-3}$.

For large $s$, write (3) as

$$e^{-q}=\frac{1}{2+s-e^{-q}}\approx\frac1{2+s},\qquad \kappa\approx\frac{\ln(2+s)}{d}.$$

The example lies on this side: $1/9.75=0.103$, against 0.104 from (3). The decay constant now grows only logarithmically with compressibility.

The continuum expression gives $\kappa=4.53$ nm⁻¹, 23 % above the layered value. Since $\mathrm{arsinh}\,x<x$ for every $x>0$, it overestimates $\kappa$ at any $s$. The reason is that the density changes strongly from one sheet to the next. For a profile $e^{-qj}$ the second difference in (2) is $4\sinh^2(q/2)\,n_j$, and the continuum puts the smaller $q^2n_j$ in its place. To balance the same $s\,n_j$ it then needs a larger $q$.

## Which films have a constant compressibility?

**Undoped parabolic layers at zero temperature.** The density is $\chi u$ for $u>0$ and zero in the gap, which is not linear. Suppose the last layer were empty, $u_N\le0$. No charge would lie behind layer $N-1$, so $u_{N-1}=u_N\le0$ and that layer would be empty too. Repeating the argument empties the film, in contradiction to $\sigma>0$. Every layer is therefore occupied, the linear branch applies throughout, and (4) holds for any accumulation charge that stays within this one set of bands. A nonlinear solution with the band edge included reproduces the ten-layer profile to within $10^{-6}$ of the total charge.

**Doped or metallic layers.** Let each layer have a density $n_0$ neutralized by fixed charge. Gauss's law then contains only the excess $\delta n_j$, and for a weak gate

$$\mu_{\rm loc}(n_0+\delta n_j)\approx\mu_{\rm loc}(n_0)+\frac{\delta n_j}{\chi(n_0)} .$$

Equations (1) to (5) hold with $n_j$ read as $\delta n_j$, for either sign of gate charge. The slope at the bulk density is what counts. Take layers with $n=u^2$ in arbitrary units, doped to $u_0=0.5$, with $w=2$. The slope is $\chi=2u_0=1$, so $s=2$, $2\cosh q=4$ and $e^{-q}=2-\sqrt3=0.268$. The nonlinear solution for 12 layers and a total excess of $\pm10^{-6}$ has this ratio between its first two layers to within $10^{-5}$ of its value. The quotient $n_0/u_0=0.5$ would instead have given $s=1$ and a ratio of 0.382.

**Neutral Dirac layers.** Without doping, $n=\alpha u^2$ has a slope $2\alpha u$ that vanishes in the depth of the film. The energies obey $u_{j-1}-2u_j+u_{j+1}=c\,u_j^2$ with $c=w\alpha$. Where $u$ varies slowly, this becomes $u''=cu^2$, with the decaying solution

$$u=\frac{6}{c\,(j+j_0)^2},\qquad u''=\frac{36}{c\,(j+j_0)^4}=c\,u^2,$$

where $j_0$ is set by the gate charge. At zero temperature the density in a thick film, away from its back, therefore falls as $(j+j_0)^{-4}$, and no decay constant exists. At finite temperature a neutral Dirac layer keeps a nonzero slope, so the deep tail becomes exponential again. For $\alpha=c=1$, $n^{-1/4}$ should rise by $1/\sqrt6=0.4082$ per layer. A 400-layer solution with unit total charge gives 0.4082 between layers 40 and 80.

## Temperature in the tail

At temperature $T$ a parabolic layer has $n=\chi k_BT\ln(1+e^{u/k_BT})$. Its slope is

$$\frac{\partial n}{\partial u}=\frac{\chi}{1+e^{-u/k_BT}}=\chi\left(1-e^{-n/(\chi k_BT)}\right),$$

where the second form follows from $1+e^{u/k_BT}=e^{n/(\chi k_BT)}$. For $n\ll\chi k_BT$ the slope is $n/k_BT$: a dilute layer screens less as it empties.

In the example the zero-temperature Fermi energies of layers 1 to 4 are 215, 22, 2.3 and 0.24 meV, so the deep layers lose degeneracy first. At 10 K the third layer has 0.92 % instead of 0.96 %. At 200 K the successive ratios are 0.095, 0.146, 0.337, 0.506 and 0.629: the tail is no longer exponential, and the fourth layer holds 0.42 %, four times the zero-temperature value.

The first ratio, however, falls below 0.104. Equation (1) in its electrostatic form shows why. The charge behind layer 1 has risen from 10.4 % to 10.8 %, since the deep layers took more. The step $v_2-v_1$ is $w$ times that charge, so it grows by about 0.007 eV. This lowers the Fermi energy in layer 2 enough to outweigh its thermal filling.

## Exchange, hopping and further valleys

Exchange changes $\mu_{\rm loc}(n)$ itself. For plane waves filled to $k_F=\sqrt{4\pi n/g}$, each electron is surrounded by a hole of density $(n/g)[2J_1(x)/x]^2$ in its own flavour, with $x=k_Fr$. Half the interaction with this hole, through an effective constant $\bar\varepsilon$, is

$$\epsilon_x=-\frac{1}{2\bar\varepsilon}\,\frac ng\,\frac{2\pi}{k_F}\int_0^\infty\frac{4J_1^2(x)}{x^2}\,dx=-\frac{4k_F}{3\pi\bar\varepsilon},$$

where the integral of $J_1^2/x^2$ is $4/(3\pi)$, confirmed by quadrature to $10^{-5}$, and $n/g=k_F^2/4\pi$. Since $n\epsilon_x\propto n^{3/2}$, its derivative is $\mu_x=\frac32\epsilon_x=-2k_F/(\pi\bar\varepsilon)$. The slope $\partial\mu_x/\partial n=\mu_x/2n$ is negative and grows as $n^{-1/2}$ at low density. There it outweighs $1/\chi$, and a constant positive compressibility is lost. With the $\bar\varepsilon$ used below, $|\mu_x|/2n=1/\chi$ at about $1.3\times10^{13}$ cm⁻², so in this estimate every layer of the example except the first lies on the negative side.

I took $\bar\varepsilon=\sqrt{6\times15}$, with a rough in-plane constant of 15, and minimized the energy of a three-layer film, with the four flavours kept equally filled in each layer. The shares change from 89.6, 9.3 and 1.1 % to 95.3, 4.7 and 0 %, the zero being subject to a grid step of 0.02 %. The second layer loses half its charge. Screening by the carriers and correlation are left out, so this is an estimate of size, not a bound.

Hopping was sized with self-consistent Hartree subbands in a five-layer film. A trial hopping of 0.02 eV gives shares of 89.3, 8.5 and 1.9 %; 0.05 eV gives 88.2, 8.3 and 2.6 %. For these two small values the top layer hardly changes, while the third roughly doubles or more.

A second valley set was added with an onset of 0.15 eV, six flavours and mass 0.6, all rough, and without hopping. The top share rises to 91.6 %. From layer 2 inwards the Fermi energy is below the onset, so (1) holds for $j\ge2$ with the old $\chi$. Layers 2 to 10 then share their charge like a film of nine layers, and the ratio $0.785/7.57=0.104$ survives. This relies on the second set not hopping. A hopping $t$ lowers its band bottom in a thick film to $0.15\ \mathrm{eV}-2t$; once that is negative, the deep layers fill this set first and the argument fails.

## Beside a real ion-gated film

The example is meant for multilayer MoS2 under an ionic gate, but its mass and four flavours are those of the K valleys, which are lowest in a monolayer. In a multilayer the six Q valleys hop strongly between layers, by roughly 0.2 eV, and form the conduction minimum; the rough 1.3 eV gap below is the indirect gap to them. The ratio 0.104 belongs to the model of decoupled K-valley sheets, not to such a film. Its charge, 16 µC/cm², would need 46 MV/cm in SiO2, against a rough breakdown field of 10 MV/cm, so an ordinary oxide gate cannot supply it. Inside the film the field between layers 1 and 2 is 3.1 MV/cm, and the total band bending of 0.21 eV is far below the rough gap of 1.3 eV; in this model no valence band rises to the occupied states of the top layer. The material constants are rough, and $\varepsilon$ matters: with all else fixed, $\varepsilon=4$ gives a ratio of 0.074 and $\varepsilon=10$ gives 0.154. Real layers also break the assumption of a density-independent compressibility. By the exchange estimate, that can move the second layer's share by a factor of two. The spin splitting of the K conduction band, a few meV or more, exceeds the Fermi energies from layer 3 inwards; there only two flavours fill, $s$ halves, and (3) gives a ratio of 0.175 in the tail. What stands through the variations of temperature, exchange, hopping and valleys computed above at $\varepsilon=6$ is a top-layer share between 88 and 96 %; the charge of the third layer and beyond should not be read from the exponential without checking temperature, hopping and exchange. These effects were varied one at a time, with hopping up to 0.05 eV, so the range is not a bound for a real film, where they act together and the Q valleys hop several times more strongly, which spreads charge deeper and takes the top share below this range. The numerical output below lists the values.

## Computed values

```
layer spacing d = 0.615 nm (rough)
background constant eps = 6.0 (rough)
mass = 0.50 m_e, flavours = 4 (rough)
layers N = 10, gated density = 1.00e+14 cm^-2
gated charge = 16.02 uC/cm2
compressibility chi = 4.177e+14 cm^-2 eV^-1
potential step per density w = 1.8548 eV nm^2
screening number s = 7.748
decay per layer q = 2.2664
decay constant kappa = 3.685 nm^-1
decay constant kappa = 0.3685 angstrom^-1
decay length 1/kappa = 0.2714 nm
decay length 1/kappa = 2.714 angstrom
layer-to-layer ratio exp(-q) = 0.1037
top-layer share 1-exp(-q) = 0.8963
continuum kappa = 4.526 nm^-1
continuum ratio exp(-sqrt(s)) = 0.0618
n_1 = 8.963e+13 cm^-2, Fermi energy = 214.566 meV
n_2 = 9.294e+12 cm^-2, Fermi energy = 22.248 meV
n_3 = 9.637e+11 cm^-2, Fermi energy = 2.307 meV
n_4 = 9.992e+10 cm^-2, Fermi energy = 0.239 meV
sheet solution n_2/n_1 = 0.1037
band bending = 0.2146 eV; rough gap = 1.3 eV
field between layers 1 and 2 = 3.13 MV/cm
SiO2 field for same charge = 46.4 MV/cm
SiO2 breakdown, rough = 10 MV/cm
Shares of layers 1, 2, 3, 4 in percent:
  model: 89.6 9.29 0.964 0.0999
  10 K: 89.6 9.29 0.917 0.102
  200 K: 89.2 8.46 1.24 0.418
  hopping 0.02 eV: 89.3 8.47 1.85 0.317
  hopping 0.05 eV: 88.2 8.31 2.55 0.798
  second valleys: 91.6 7.57 0.785 0.0814
  (onset 0.15 eV, 6 flavours, mass 0.6 m_e)
Three-layer film, shares in percent:
  without exchange: 89.6 9.3 1.06
  unscreened exchange: 95.3 4.68 0
  (in-plane constant 15, rough)
200 K ratios n_(j+1)/n_j, j=1..5: 0.095 0.146 0.337 0.506 0.629
eps = 4: 1/kappa = 0.2360 nm, ratio = 0.0738
eps = 10: 1/kappa = 0.3287 nm, ratio = 0.1540
neutral Dirac slope of n^(-1/4) = 0.4082 per layer
  continuum value sqrt(1/6) = 0.4082 per layer
```
